**Bethe's stopping formula below its range of validity**

The program examines $S_B=(K/E)\ln(cE/J)$, where $E$ is the electron energy, $J$ the mean excitation energy, $c=\sqrt{\mathrm e/2}$, and $K$ is proportional to the target's electron density. It asserts that the sign changes at $E_0=J/c=0.858J$ and that the maximum lies at $2.33J$. Quadrature of the Møller cross section confirms the constant $c$, and harmonic-oscillator matrix elements confirm the Born sum for a quantum target. For a rough four-group model of LiF, the output gives $E_0=77.6$ eV and shows at 60 eV that energetically closed groups produce the negative sign. Integrated trajectories starting at 500 eV and 40 eV both end at $E_0$, as asserted. The program also asserts the path-length formula, the residual sign change of the Joy–Luo form with $k=0.85$, and the relativistic and phonon-loss formulas used to size neglected effects. The group model's low-energy values are illustrative and depend on where the oscillator strength is placed.

## Numerical verification

```python
"""Low-energy failure of Bethe's electron stopping formula.

Result under test: S_B = (K/E) ln(c E/J), c = sqrt(exp(1)/2), changes sign at
E0 = J/c = 0.858 J, although a target in its ground state can only take up energy.
The negative sign comes from excitations that the electron has no energy to cause.

E: electron kinetic energy (eV); J: mean excitation energy (eV)
K = 2 pi n_e (e^2/4 pi eps0)^2 (eV^2/nm); n_e: electron density (1/nm^3)
S: energy loss per path length (eV/nm); loss number L: S = K L/(2E)
W: energy transfer (eV); Q: recoil energy hbar^2 q^2/(2m) (eV)
groups: pairs (fraction of all electrons, resonance energy in eV)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, expi, gammainc

c = np.sqrt(np.e / 2)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9      # nm
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
rest = const.m_e * const.c**2 / const.e                      # eV

# Rough, round parameters for solid LiF
density, molar_mass, electrons = 2.6, 25.94, 12              # g/cm3, g/mol, -
counts = np.array([3, 5, 2, 2])
resonances = np.array([25.0, 75.0, 100.0, 900.0])
groups = list(zip(counts / electrons, resonances))
beam = 1.0e4
n_e = electrons * density * const.N_A / molar_mass * 1e-21
K = 2 * np.pi * n_e * coulomb**2
J = np.exp(sum(f * np.log(w) for f, w in groups))
E0 = J / c


def bethe(E):
    return K / E * np.log(c * E / J)


def joy_luo(E, k=0.85):
    return K / E * np.log(c * (E / J + k))


def moller_weight(W, E):
    """W times the Moller cross section, in units of pi e^4/E."""
    return W * (1 / W**2 + 1 / (E - W)**2 - 1 / (W * (E - W)))


def hard_number(E, lower):
    def primitive(W):
        return np.log(W) + E / (E - W) + 2 * np.log(E - W)
    return primitive(E / 2) - primitive(lower) if E > 2 * lower else 0.0


def group_number(E, w):
    if E <= w:
        return 0.0
    a, b = np.sqrt(E), np.sqrt(E - w)
    return np.log((a + b)**2 / w) + hard_number(E, w)


def model(E, target=groups):
    return K / (2 * E) * sum(f * group_number(E, w) for f, w in target)


def recoil_limits(eps, n):
    total = np.sqrt(eps) + np.sqrt(eps - n)
    return (n / total)**2, total**2


def harmonic_number(eps):
    """Full Born loss number of a harmonic target; eps = E/(hbar omega)."""
    if eps < 1:
        return 0.0
    n = np.arange(1, int(np.floor(eps)) + 1)
    lo, hi = recoil_limits(eps, n)
    m = n[1:] - 1
    rest_sum = np.sum((gammainc(m, hi[1:]) - gammainc(m, lo[1:])) / m)
    return exp1(lo[0]) - exp1(hi[0]) + rest_sum


def harmonic_stopping(E):
    return K / (2 * E) * sum(f * harmonic_number(E / w) for f, w in groups)


# Harmonic Born sum from matrix elements of exp(iqz), by quadrature
size = 60
lowering = np.diag(np.sqrt(np.arange(1, size)), 1)
position = lowering + lowering.T
nodes, weights = np.polynomial.legendre.leggauss(40)
eps_test, direct = 2.4, 0.0
for n in (1, 2):
    lo, hi = recoil_limits(eps_test, n)
    half = 0.5 * np.log(hi / lo)
    for node, weight in zip(nodes, weights):
        x = np.exp(0.5 * np.log(hi * lo) + half * node)
        amplitude = expm(1j * np.sqrt(x) * position)[n, 0]
        direct += half * weight * n / x * abs(amplitude)**2
assert abs(direct - harmonic_number(eps_test)) < 1e-6

# High-energy limit of the complete Born sum for a distinguishable projectile
born_errors = [abs(harmonic_number(s) - 2 * np.log(2 * s)) for s in (200.5, 2000.5)]
assert born_errors[1] < 0.01 and born_errors[1] < 0.5 * born_errors[0]

# Same target at low energy: complete sum positive, its own logarithm negative
low = 40.0
born_low = sum(f * harmonic_number(low / w) for f, w in groups)
log_low = 2 * np.log(2 * low / J)
assert born_low > 0 > log_low

# Soft plus hard losses fix the constant c
E_test, cut = 1.0e4, 0.01
hard = quad(lambda u: np.exp(u) * moller_weight(np.exp(u), E_test),
            np.log(cut), np.log(E_test / 2), epsabs=1e-10)[0]
soft = np.log(4 * E_test * cut / J**2)
assert abs(soft + hard - 2 * np.log(c * E_test / J)) < 1e-4

# Group model against integrals over recoil energy and energy transfer
for E_test, w in ((60.0, 25.0), (500.0, 75.0)):
    q_min = (np.sqrt(E_test) - np.sqrt(E_test - w))**2
    numeric = quad(lambda Q: 1 / Q, q_min, w)[0]
    numeric += quad(moller_weight, w, E_test / 2, args=(E_test,))[0]
    assert abs(numeric - group_number(E_test, w)) < 1e-7
assert abs(model(1e7) / bethe(1e7) - 1) < 1e-3

# Closed groups cause the negative sign; the open group alone is well described
probe = 60.0
terms = [f * 2 * np.log(c * probe / w) for f, w in groups]
open_bethe = sum(t for t, (f, w) in zip(terms, groups) if w < probe)
closed_bethe = sum(t for t, (f, w) in zip(terms, groups) if w >= probe)
open_model = sum(f * group_number(probe, w) for f, w in groups)
assert abs(open_bethe / open_model - 1) < 0.10
assert closed_bethe < 0 and open_bethe + closed_bethe < 0
assert abs(K / (2 * probe) * sum(terms) - bethe(probe)) < 1e-9

# Zero and maximum found numerically
zero = brentq(bethe, 0.2 * J, 2 * J)
peak = minimize_scalar(lambda E: -bethe(E), bounds=(J, 5 * J), method="bounded",
                       options={"xatol": 1e-7}).x
assert abs(zero / E0 - 1) < 1e-9 and abs(peak / (np.e * E0) - 1) < 1e-5


# Trajectories run to the zero from both sides
def travel(start, length):
    run = solve_ivp(lambda s, E: -bethe(E), (0, length), [start],
                    method="LSODA", rtol=1e-10, atol=1e-10)
    assert run.success
    return run.y[0, -1]


approach = E0**2 / K
from_above, from_below = travel(500.0, 40.0), travel(low, 40.0)
assert abs(from_above - E0) < 1e-4 and abs(from_below - E0) < 1e-4
decay = (travel(1.001 * E0, approach) - E0) / (0.001 * E0)
assert abs(decay * np.e - 1) < 0.01


def path(E_start, E_end):
    return approach * (expi(2 * np.log(E_start / E0)) - expi(2 * np.log(E_end / E0)))


path_numeric = quad(lambda u: np.exp(2 * u) / (K * np.log(c * np.exp(u) / J)),
                    np.log(peak), np.log(beam), epsabs=1e-9)[0]
assert abs(path_numeric / path(beam, peak) - 1) < 1e-7
near, nearer = path(peak, E0 + 1), path(peak, E0 + 0.01)
assert abs((nearer - near) / (approach * np.log(100)) - 1) < 0.02
kinks = [50.0, 75.0, 100.0, 150.0, 200.0]
path_model = quad(lambda E: 1 / model(E), 30, peak, points=kinks, limit=200)[0]
path_joy = quad(lambda E: 1 / joy_luo(E), 30, peak)[0]

# Joy-Luo form: residual zero for k = 0.85 and finite limit for k = 1/c
joy_zero = brentq(joy_luo, 1e-4 * J, 0.1 * J)
assert abs(joy_zero / J - (1 / c - 0.85)) < 1e-8
assert abs(joy_luo(1e-6 * E0, 1 / c) / (K / E0) - 1) < 1e-5


# Relativistic stopping at the beam energy
def relativistic(T):
    tau = T / rest
    beta2 = tau * (tau + 2) / (tau + 1)**2
    bracket = np.log(tau**2 * (tau + 2) / (2 * (J / rest)**2)) + 1 - beta2
    bracket += (tau**2 / 8 - (2 * tau + 1) * np.log(2)) / (tau + 1)**2
    return K / (rest * beta2) * bracket


gamma = 1 + beam / rest
beta2 = 1 - 1 / gamma**2
mix = (2 * gamma - 1) / gamma**2


def rel_hard(u):
    W = np.exp(u)
    return W**2 * (1 / W**2 + 1 / (beam - W)**2 + 1 / (beam + rest)**2
                   - mix / (W * (beam - W)))


rel_sum = quad(rel_hard, np.log(cut), np.log(beam / 2), epsabs=1e-10)[0]
rel_sum += np.log(2 * rest * beta2 * gamma**2 * cut / J**2) - beta2
assert abs(K / (rest * beta2) * rel_sum / relativistic(beam) - 1) < 1e-5

# Polar phonon loss below the electronic gap, rough LiF values
w_lo, eps_inf, eps_static, E_gap_test = 0.08, 1.9, 9.0, 10.0
coupling = 1 / eps_inf - 1 / eps_static
phonon = coupling * w_lo**2 / (bohr * E_gap_test) * np.arcsinh(np.sqrt(E_gap_test / w_lo - 1))
W = np.linspace(1e-5, 5 * w_lo, 200001)
damping = 1e-3 * w_lo
w_to2 = w_lo**2 * eps_inf / eps_static
epsilon = eps_inf * (w_lo**2 - W**2 - 1j * damping * W) / (w_to2 - W**2 - 1j * damping * W)
ratio = np.sqrt(1 - W / E_gap_test)
integrand = W * np.imag(-1 / epsilon) * np.log((1 + ratio)**2 / (W / E_gap_test))
integral = np.sum((integrand[1:] + integrand[:-1]) / 2) * (W[1] - W[0])
assert abs(integral / (np.pi * bohr * E_gap_test) / phonon - 1) < 0.01

# Different placement of the eight valence electrons at the same J
merged_w = np.exp(np.sum(counts[:2] * np.log(resonances[:2])) / counts[:2].sum())
merged = [(counts[:2].sum() / electrons, merged_w)] + groups[2:]
assert abs(np.exp(sum(f * np.log(w) for f, w in merged)) / J - 1) < 1e-12

print(f"LiF density (rough): {density:.1f} g/cm3; molar mass {molar_mass:.2f} g/mol")
for number, w in zip(counts, resonances):
    print(f"group: {number} electrons at {w:.0f} eV")
print(f"electron density: {n_e:.1f} 1/nm3")
print(f"K: {K:.1f} eV^2/nm")
print(f"c = sqrt(exp(1)/2): {c:.5f}; 1/c: {1/c:.5f}")
print(f"mean excitation energy J: {J:.2f} eV")
print(f"sign change E0: {zero:.2f} eV = {zero/J:.4f} J")
print(f"Bethe maximum: {bethe(peak):.2f} eV/nm at {peak:.1f} eV = {peak/J:.3f} J")
print("stopping in eV/nm: Bethe, group model, harmonic Born, Joy-Luo k=0.85")
for E in (20.0, 40.0, 60.0, 90.0, 200.0, 500.0, 1000.0, beam):
    print(f"E={E:.0f} eV: {bethe(E):.3f}, {model(E):.3f}, "
          f"{harmonic_stopping(E):.3f}, {joy_luo(E):.3f}")
print(f"Bethe loss-number terms at {probe:.0f} eV, by group:")
for t, (f, w) in zip(terms, groups):
    print(f"  resonance {w:.0f} eV: {t:+.4f}")
print(f"  open {open_bethe:+.4f}, closed {closed_bethe:+.4f}, sum {sum(terms):+.4f}")
print(f"  group model, open group only: {open_model:+.4f}")
print(f"harmonic target at {low:.0f} eV: full sum {born_low:+.4f}, log {log_low:+.4f}")
print(f"Born sum minus log, size at E/hw=200.5: {born_errors[0]:.5f}")
print(f"Born sum minus log, size at E/hw=2000.5: {born_errors[1]:.6f}")
print(f"Bethe path of 40 nm from 500 eV ends at {from_above:.2f} eV")
print(f"Bethe path of 40 nm from {low:.0f} eV ends at {from_below:.2f} eV")
print(f"approach length E0^2/K: {approach:.4f} nm")
print(f"Bethe path, {beam/1000:.0f} keV to maximum: {path(beam, peak):.1f} nm")
print(f"Bethe path, maximum to E0+1 eV: {near:.3f} nm")
print(f"Bethe path, maximum to E0+0.01 eV: {nearer:.3f} nm")
print(f"path, Bethe maximum to 30 eV: model {path_model:.3f}, Joy-Luo {path_joy:.3f} nm")
print(f"energy left at stall: {100*E0/beam:.2f} % of {beam/1000:.0f} keV, "
      f"{100*E0/500:.1f} % of 500 eV")
print(f"Joy-Luo k=0.85 sign change: {joy_zero:.3f} eV = {joy_zero/J:.5f} J")
print(f"Joy-Luo k=1/c limit at zero energy: {K/E0:.2f} eV/nm")
print(f"relativistic/non-relativistic S at 10 keV: {relativistic(beam)/bethe(beam):.4f}")
for E in (probe, 1000.0, beam):
    print(f"Born parameter at {E:.0f} eV: {np.sqrt(rydberg/E):.3f}")
print(f"merged valence group: {merged_w:.2f} eV, same J")
for E in (low, probe):
    print(f"merged-group S at {E:.0f} eV: {model(E, merged):.3f} eV/nm")
print(f"phonon inputs (rough): {w_lo:.2f} eV, eps_inf {eps_inf:.1f}, eps_0 {eps_static:.1f}")
print(f"polar phonon loss at {E_gap_test:.0f} eV: {phonon:.4f} eV/nm")
print("finished without a failed check")
```

Running it gives:

```
LiF density (rough): 2.6 g/cm3; molar mass 25.94 g/mol
group: 3 electrons at 25 eV
group: 5 electrons at 75 eV
group: 2 electrons at 100 eV
group: 2 electrons at 900 eV
electron density: 724.3 1/nm3
K: 9436.7 eV^2/nm
c = sqrt(exp(1)/2): 1.16582; 1/c: 0.85776
mean excitation energy J: 90.46 eV
sign change E0: 77.60 eV = 0.8578 J
Bethe maximum: 44.74 eV/nm at 210.9 eV = 2.332 J
stopping in eV/nm: Bethe, group model, harmonic Born, Joy-Luo k=0.85
E=20 eV: -639.700, 0.000, 0.000, 104.794
E=40 eV: -156.325, 42.035, 31.606, 96.667
E=60 eV: -40.446, 42.664, 39.037, 89.285
E=90 eV: 15.550, 57.981, 53.322, 80.300
E=200 eV: 44.674, 57.082, 56.927, 60.023
E=500 eV: 35.163, 36.996, 41.416, 37.863
E=1000 eV: 24.122, 24.354, 27.580, 24.822
E=10000 eV: 4.585, 4.590, 5.067, 4.592
Bethe loss-number terms at 60 eV, by group:
  resonance 25 eV: +0.5144
  resonance 75 eV: -0.0581
  resonance 100 eV: -0.1191
  resonance 900 eV: -0.8515
  open +0.5144, closed -1.0288, sum -0.5143
  group model, open group only: +0.5425
harmonic target at 40 eV: full sum +0.2679, log -0.2458
Born sum minus log, size at E/hw=200.5: 0.01218
Born sum minus log, size at E/hw=2000.5: 0.001212
Bethe path of 40 nm from 500 eV ends at 77.60 eV
Bethe path of 40 nm from 40 eV ends at 77.60 eV
approach length E0^2/K: 0.6380 nm
Bethe path, 10 keV to maximum: 1236.6 nm
Bethe path, maximum to E0+1 eV: 5.115 nm
Bethe path, maximum to E0+0.01 eV: 8.065 nm
path, Bethe maximum to 30 eV: model 3.365, Joy-Luo 2.462 nm
energy left at stall: 0.78 % of 10 keV, 15.5 % of 500 eV
Joy-Luo k=0.85 sign change: 0.702 eV = 0.00776 J
Joy-Luo k=1/c limit at zero energy: 121.61 eV/nm
relativistic/non-relativistic S at 10 keV: 1.0265
Born parameter at 60 eV: 0.476
Born parameter at 1000 eV: 0.117
Born parameter at 10000 eV: 0.037
merged valence group: 49.68 eV, same J
merged-group S at 40 eV: 0.000 eV/nm
merged-group S at 60 eV: 46.284 eV/nm
phonon inputs (rough): 0.08 eV, eps_inf 1.9, eps_0 9.0
polar phonon loss at 10 eV: 0.0156 eV/nm
finished without a failed check
```
